Dear colleague,

The open-circuit voltage noise of an avalanche zone in breakdown follows from counting carriers, counting ionisation events, and charging a capacitor. For a thin uniform zone carrying the mean current $I$ the result is
\begin{equation}
S_V(\omega)=\frac{2q}{I\,(\alpha')^2}\,\frac{1}{\left(1-\omega^2/\omega_a^2\right)^2},\qquad \omega_a^2=\frac{2\alpha' v I}{\varepsilon A},
\label{result}
\end{equation}
which is Hines's spectrum. The derivation below fixes each factor in it and the conditions under which it holds.

\textbf{Conventions.} The elementary charge $q$ is positive. Spectral densities are one-sided and refer to the frequency $f=\omega/2\pi$, so a mean square is the integral of $S$ over $f$ from $0$ to $\infty$. Time dependence is $e^{\mathrm{i}\omega t}$. The ionisation coefficient $\alpha$ is the mean number of pairs that one carrier creates per unit length of its path, and $\alpha'=d\alpha/dE>0$ is taken at the mean field. The voltage $V$ is counted positive in the reverse direction.

\textbf{Premises.} The avalanche zone fills $0<x<l$, with cross-section $A$ and permittivity $\varepsilon$. Its field $E(t)$ is uniform and points along $+x$, so $V=El$. Holes move along $+x$ and electrons along $-x$, both at the saturated speed $v$. Diffusion, recombination and trapping are left out. Electrons and holes have the same coefficient $\alpha(E)$, which follows the instantaneous field and does not depend on a carrier's history. Carriers enter from outside independently of one another and carry the mean current $I_s$. An ideal current source holds the total current at $I$. The voltage computed is that of the zone; series regions are not included. Two further premises, a closure and a linearisation, are stated where they enter.

\textbf{Counting carriers.} Let $n$ and $p$ be the electron and hole densities and $g$ the rate of pair creation per unit volume. Conservation of each species reads
\begin{equation}
\frac{\partial n}{\partial t}=v\frac{\partial n}{\partial x}+g,\qquad
\frac{\partial p}{\partial t}=-v\frac{\partial p}{\partial x}+g .
\label{continuity}
\end{equation}
The two particle currents are $I_n=qAvn$ and $I_p=qAvp$, both positive along $+x$, because electrons carry negative charge along $-x$. Their sum is the conduction current $I_c(x,t)$. Adding the two equations, multiplying by $qA$ and integrating over the zone gives
\begin{equation}
\frac{1}{v}\frac{d}{dt}\int_0^l I_c\,dx=-\Big[I_p-I_n\Big]_0^l+2qG,\qquad G=A\int_0^l g\,dx .
\label{sum}
\end{equation}
The source term is $2qG$ because each event adds two carriers.

The boundary term follows from what enters. Injected holes arrive at $x=0$, where $I_p=I_{ps}$ and $I_n=I_c(0)-I_{ps}$. Injected electrons arrive at $x=l$, where $I_n=I_{ns}$ and $I_p=I_c(l)-I_{ns}$. Hence
\begin{equation}
\Big[I_p-I_n\Big]_0^l=I_c(l)+I_c(0)-2(I_{ps}+I_{ns}).
\label{boundary}
\end{equation}

Now let $i(t)$ be the average of $I_c$ over the zone, and let $\tau=l/v$ be the transit time. Read's lumped closure sets
\begin{equation}
\tfrac12\left[I_c(0,t)+I_c(l,t)\right]=i(t).
\label{closure}
\end{equation}
Subtracting the two equations in \eqref{continuity} shows what this premise contains. The difference is
\begin{equation}
\frac{\partial}{\partial t}\,qA(p-n)=-\frac{\partial I_c}{\partial x}.
\label{charge}
\end{equation}
For Fourier components with $\omega\to0$ the left side vanishes, so $I_c$ is the same at every $x$ and \eqref{closure} follows. At finite frequency \eqref{closure} is an assumption. The low-frequency noise will therefore not depend on it, whereas the numerical coefficient of $\omega_a^2$ will.

With \eqref{boundary} and \eqref{closure}, equation \eqref{sum} becomes, after division by two,
\begin{equation}
\frac{\tau}{2}\frac{di}{dt}=qG(t)+I_{ps}(t)+I_{ns}(t)-i .
\label{readraw}
\end{equation}
The first three terms on the right are one sum over events. Each ionisation and each injected carrier contributes a charge $q$, whatever the position of the ionisation in the zone.

\textbf{The shot source.} A carrier travels $v\,\Delta t$ in a short interval $\Delta t$ and ionises with probability $\alpha v\,\Delta t$. The zone holds $il/(qv)$ carriers, since $i$ is the average of $qAv(n+p)$. The conditional rate of ionisation is therefore $\alpha l\,i/q$. Injection adds the rate $I_s/q$. The total event rate, given the past, is
\begin{equation}
r=\frac{\alpha l\,i+I_s}{q}.
\label{rate}
\end{equation}
For a sufficiently short interval the number of events is 0 or 1, apart from terms of order $(\Delta t)^2$. Its variance, given the past, is
\begin{equation}
r\Delta t-(r\Delta t)^2\;\longrightarrow\; r\,\Delta t .
\label{variance}
\end{equation}
The departure of the count from its conditional mean has zero mean whatever happened before. It is thus uncorrelated with every earlier departure. Write the event current as $qr+\xi(t)$. The fluctuation $\xi$ then has the correlation function $q^2\bar r\,\delta(t)$, where $\bar r$ is the mean rate, and the one-sided density is twice its Fourier transform, $S_\xi=2q^2\bar r$. In the stationary state the mean of \eqref{readraw} gives $q\bar r=I$, because the average of $di/dt$ is zero and the mean of $i$ is $I$. Hence
\begin{equation}
S_\xi=2qI ,
\label{source}
\end{equation}
at all frequencies within these premises. The source contains the full breakdown current, because ionisation events and injected carriers both enter it.

Inserting the event current into \eqref{readraw} gives the Read equation with its shot source,
\begin{equation}
\frac{\tau}{2}\frac{di}{dt}=(\alpha l-1)\,i+I_s+\xi(t).
\label{read}
\end{equation}

\textbf{A second count of the source.} Equation \eqref{source} can be checked without a rate equation. Hold the field constant below the point where $\alpha l=1$, and follow the descendants of one injected carrier. That carrier travels the length $l$. A pair created at $x$ consists of a hole that travels $l-x$ and an electron that travels $x$, so the pair also travels $l$ in total. Each member of the family, carrier or pair, thus produces a Poisson number of new pairs with mean $m=\alpha l$, wherever it started.

Let $N$ be the total number of members, the first one included. Its mean $M$ obeys $M=1+mM$, so $M=1/(1-m)$. The variance of a sum of a Poisson number of independent terms is the Poisson mean times the mean square of one term. Applied to the families of the first generation this gives
\begin{equation}
\langle N^2\rangle-M^2=m\,\langle N^2\rangle
\quad\Rightarrow\quad
\langle N^2\rangle=\frac{M^2}{1-m}=M^3 .
\label{family}
\end{equation}
Every member moves one charge $q$ through the zone, so an injected carrier starts a pulse of charge $qN$. Campbell's theorem for independent pulses gives the low-frequency density $2q^2(I_s/q)\langle N^2\rangle=2qI_sM^3$.

The Read equation must give the same at constant field. At $\omega\to0$ equation \eqref{read} yields the current fluctuation $\xi/(1-\alpha l)=M\xi$. Its density is $2qI\,M^2$, and with $I=MI_s$ this is $2qI_sM^3$. The two counts agree, and a source of any other strength would fail this comparison.

\textbf{Linearisation.} Without noise and time dependence, \eqref{read} fixes the mean field by
\begin{equation}
\alpha l=1-\delta,\qquad \delta=\frac{I_s}{I}.
\label{bias}
\end{equation}
Write $i=I+i_1$ and $V=V_0+u$, so that the field changes by $u/l$. To first order the coefficient changes by $\alpha'u/l$, and $\alpha l$ changes by $\alpha'u$. Then
\begin{equation}
\frac{\tau}{2}\frac{di_1}{dt}=-\delta\,i_1+\alpha'I\,u+\xi .
\label{linear}
\end{equation}
The omitted product $\alpha'u\,i_1$ stands to the retained term $\alpha'Iu$ as $i_1$ to $I$. The premise is that $i_1$ stays small against $I$ and that $\alpha$ is linear in the field over the range of $u$. The first requirement will be turned into a condition on $I_s$ below.

\textbf{Open circuit.} The total current is the conduction current plus the displacement current. Averaged over the zone it is $i+C\,dV/dt$, with $C=\varepsilon A/l$. The source holds this sum at $I$, hence
\begin{equation}
i_1=-C\frac{du}{dt}.
\label{open}
\end{equation}
Insertion into \eqref{linear} gives
\begin{equation}
\frac{\tau C}{2}\frac{d^2u}{dt^2}+\delta C\frac{du}{dt}+\alpha'I\,u=-\xi(t).
\label{oscillator}
\end{equation}
This is a driven oscillator. A rise in voltage increases the ionisation rate, the conduction current then grows, and at fixed total current that growth discharges the zone. The restoring coefficient is positive because $\alpha'>0$. The damping coefficient is positive because $I_s>0$, so a stationary state of the linear equation exists.

For a component $e^{\mathrm{i}\omega t}$,
\begin{equation}
u(\omega)=-\frac{\xi(\omega)}{\alpha'I}\left[1-\frac{\omega^2}{\omega_a^2}+\mathrm{i}\,\frac{\omega\,\delta C}{\alpha'I}\right]^{-1},
\qquad
\omega_a^2=\frac{2\alpha'I}{\tau C}=\frac{2\alpha'vI}{\varepsilon A},
\label{transfer}
\end{equation}
where the last step uses $\tau C=(l/v)(\varepsilon A/l)=\varepsilon A/v$. The length of the zone cancels. The squared modulus, multiplied by $S_\xi=2qI$, is
\begin{equation}
S_V(\omega)=\frac{2q}{I(\alpha')^2}\,
\frac{1}{\left(1-y^2\right)^2+b^2y^2},
\qquad y=\frac{\omega}{\omega_a},\qquad b=\frac{\omega_a\delta C}{\alpha'I}=\frac{2\delta}{\omega_a\tau}.
\label{full}
\end{equation}
At fixed $y\neq1$ the limit $\delta\to0$ of \eqref{full} is the spectrum \eqref{result} stated at the outset. For small finite $\delta$ that spectrum applies where $by$ is small against $|1-y^2|$. At $y=1$ the damped form \eqref{full} has to be kept, and its value there is $b^{-2}$ times the low-frequency plateau.

\textbf{How small may the injected current be?} The damping is proportional to $I_s$, so a smaller $I_s$ means larger oscillations at $\omega_a$, and the linearisation limits how far this may go. From \eqref{open}, the density of $i_1$ is $\omega^2C^2S_V$. With $df=\omega_a\,dy/2\pi$ the mean square is
\begin{equation}
\langle i_1^2\rangle=\frac{C^2\omega_a^3}{2\pi}\,\frac{2q}{I(\alpha')^2}\,K,
\qquad
K=\int_0^\infty\frac{y^2\,dy}{(1-y^2)^2+b^2y^2}.
\label{meansq}
\end{equation}
Dividing numerator and denominator by $y^2$ gives
\begin{equation}
K=\int_0^\infty\frac{dy}{(y-1/y)^2+b^2}.
\label{kone}
\end{equation}
The substitution $y\to1/y$ leaves the denominator unchanged and turns $dy$ into $dy/y^2$. Taking half the sum of the two forms and setting $z=y-1/y$, for which $dz=(1+1/y^2)\,dy$, gives
\begin{equation}
K=\frac{1}{2}\int_{-\infty}^{\infty}\frac{dz}{z^2+b^2}=\frac{\pi}{2b}.
\label{ktwo}
\end{equation}
With $K=\pi/2b$ and the expressions for $b$ and $\omega_a^2$,
\begin{equation}
\langle i_1^2\rangle=\frac{C\omega_a^2\,q}{2\alpha'\delta}=\frac{qI}{\tau\delta}
\quad\Rightarrow\quad
\frac{\langle i_1^2\rangle}{I^2}=\frac{q}{I_s\tau}.
\label{condition}
\end{equation}
The linear treatment of an ideally open-circuited zone thus requires $I_s\gg q/\tau$, which means many injected carriers per transit time. The undamped form \eqref{result} requires in addition that $\delta$ be small enough for $by\ll|1-y^2|$ at the frequency of interest. Both demands can be met together, as the illustration will show.

\textbf{What the spectrum says about current.} For $\delta\to0$ the mean field is fixed by $\alpha(E)\,l=1$, which does not contain $I$. The slope $\alpha'$ therefore stays the same when the current is changed. Well below $\omega_a$ the spectrum is the plateau
\begin{equation}
S_V(0)=\frac{2q}{I(\alpha')^2},
\label{plateau}
\end{equation}
which falls as $1/I$. The shot source grows in proportion to $I$, but the voltage needed to compensate a given $\xi$ is $\xi/(\alpha'I)$, and its square falls as $1/I^2$. Well above $\omega_a$ the last factor in \eqref{result} tends to $\omega_a^4/\omega^4$, and
\begin{equation}
S_V(\omega)\to\frac{8qv^2I}{\varepsilon^2A^2\,\omega^4}.
\label{tail}
\end{equation}
The slope $\alpha'$ has cancelled, and the noise now grows with current. In this range the capacitor integrates the conduction current, which itself integrates the source. The resonance frequency between the two ranges rises as $\sqrt I$.

A plateau measured at known current gives $\alpha'=\sqrt{2q/(I\,S_V(0))}$, provided the premises hold for your zone. A resonance measured as well then gives the ratio $v/A$ from $\omega_a^2$, if $\varepsilon$ is known.

\textbf{Numerical illustration.} Take a model of a silicon avalanche voltage-reference diode at $I=$ 1 mA. The static dielectric constant is 11.7 (compiled value, Ioffe Institute, 300 K), and $\varepsilon$ is this number times the vacuum permittivity. The remaining parameters are assumed: zone length $l=$ 500 nm, area $A=$ 10⁻⁵ cm$^2$, saturated speed $v=$ 10⁷ cm/s, slope $\alpha'=$ 0.15 V$^{-1}$, and injected current $I_s=$ 0.002 mA. Equal ionisation coefficients are assumed too, as in the derivation. The results are therefore those of the model.

The conditions come first. The transit time is $\tau=$ 5.00 ps, and \eqref{condition} gives a root-mean-square current fluctuation of 0.127 times $I$, below one fifth. The damping parameter is $b=$ 0.0470.

The plateau \eqref{plateau} is
\begin{equation}
S_V(0)=\text{1.42 \times 10^{-14} V}^2/\text{Hz},
\end{equation}
whose square root is 119 nV/$\sqrt{\text{Hz}}$. The resonance lies at $\omega_a/2\pi=$ 2.71 GHz. Over a measuring band from zero to 100 kHz the spectrum is flat to within one part in a million, and the root-mean-square noise voltage in that band is $\sqrt{S_V(0)\,\Delta f}=$ 0.0377 mV.

At 1 GHz the resonance factor in \eqref{result} is 1.34, which raises the root density to 138 nV/$\sqrt{\text{Hz}}$. Keeping the damping term of \eqref{full} changes $S_V$ at this frequency by less than a thousandth. At twice the mean current, with the other parameters unchanged, the plateau density would be halved and the resonance would move up to 3.83 GHz.